# Field-accelerated ion hopping and the half-distance barrier rule: verification in Python

```python
"""
RESULT UNDER TEST
A singly charged ion hops a distance a along a mean field F over a
symmetric barrier W.  With well and saddle fixed and an unchanged prefactor,
    k(F) / k(0) = exp(F a / (2 kT)).
For a smooth landscape this is the weak-field or stiff-barrier limit.

SYMBOLS: energies in eV, lengths in nm, F in V/nm (force in eV/nm for
charge +1), T in K, M = ion mass in kg, U = energy without field,
V = U - F x.  F is the field averaged along the hop, taken here as uniform.
The smooth landscape is U = W/2 (1 - cos(2 pi x/a)).
Rates are classical one-dimensional transition-state rates.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

EV = const.e
K_B = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]

hop = 0.5
field = 1.0
temperature = 300.0
barrier = 1.0                 # rough typical value
mass_number = 63.5            # copper, rounded
permittivity = 3.9            # silica, rough typical value
breakdown_MV_cm = 10.0        # silica, rough typical value
hot_temperature = 358.0
mass = mass_number * const.atomic_mass
kT = K_B * temperature


def cosine(x, height=barrier):
    return 0.5 * height * (1 - np.cos(2 * np.pi * x / hop))


def skewed(x):
    angle = 2 * np.pi * x / hop
    return cosine(x) + 0.1 * barrier * np.sin(angle) * (1 - np.cos(angle))


def stationary_points(U, F):
    """Well near x=0 and the saddles on its left and right."""
    def search(sign, low, high):
        return minimize_scalar(lambda x: sign * (U(x) - F * x),
                               bounds=(low * hop, high * hop),
                               method="bounded", options={"xatol": 1e-11}).x
    return search(1, -0.25, 0.25), search(-1, -0.75, -0.25), search(-1, 0.25, 0.75)


def forward_barrier(U, F):
    well, _, right = stationary_points(U, F)
    return U(right) - U(well) - F * (right - well)


def log_rates(U, F, T=temperature):
    """Logs of forward and backward rates in 1/s, from flux over population."""
    thermal = K_B * T
    well, left, right = stationary_points(U, F)
    V = lambda x: U(x) - F * x
    bottom = V(well)
    population = quad(lambda x: np.exp(-(V(x) - bottom) / thermal),
                      left, right, points=[well], limit=300,
                      epsabs=1e-13, epsrel=1e-11)[0]
    speed = np.sqrt(const.k * T / (2 * np.pi * mass))
    common = np.log(speed / (population * const.nano))
    return (common - (V(right) - bottom) / thermal,
            common - (V(left) - bottom) / thermal)


# The simple rule
lowering = field * hop / 2
exponent = lowering / kT
acceleration = np.exp(exponent)
assert abs(acceleration / 16000 - 1) < 0.02

# Fixed corners: find the tilted barrier by direct search on a fine grid.
grid = np.linspace(-hop / 2, hop / 2, 20001)
corner_V = 2 * barrier * np.abs(grid) / hop - field * grid
right_side = grid >= 0
corner_barrier = corner_V[right_side].max() - corner_V.min()
assert abs((barrier - corner_barrier) - lowering) < 1e-10

# Weak-field slope of the full rate, including the well population.
zero_forward, zero_backward = log_rates(cosine, 0.0)
small_field = 1e-3
weak_slope = (log_rates(cosine, small_field)[0] - zero_forward) / small_field
assert abs(weak_slope * kT / (hop / 2) - 1) < 2e-4

# A stiff barrier approaches the rule at the full field.
stiff = lambda x: cosine(x, 50.0)
stiff_log_gain = log_rates(stiff, field)[0] - log_rates(stiff, 0.0)[0]
assert abs(stiff_log_gain - exponent) < 0.02

# Without symmetry, the slope in a uniform field is the true well-to-saddle
# distance, not a/2.
skew_well, _, skew_saddle = stationary_points(skewed, 0.0)
skew_distance = skew_saddle - skew_well
step = 0.01
skew_slope = (forward_barrier(skewed, step)
              - forward_barrier(skewed, -step)) / (2 * step)
assert abs(skew_slope + skew_distance) < 1e-4
assert abs(skew_distance - hop / 2) > 0.01

# The fixed-point lowering is the largest possible lowering.
for landscape in (cosine, skewed):
    well0, _, saddle0 = stationary_points(landscape, 0.0)
    for F in (0.2, 0.6, 1.0, 1.8):
        fixed_points = forward_barrier(landscape, 0.0) - F * (saddle0 - well0)
        assert forward_barrier(landscape, F) > fixed_points

# Smooth landscape: closed form against numerical search and quadrature.
s = field * hop / (np.pi * barrier)
smooth_formula = barrier * (np.sqrt(1 - s**2) + s * np.arcsin(s)) - lowering
smooth_barrier = forward_barrier(cosine, field)
assert abs(smooth_formula - smooth_barrier) < 1e-9
field_forward, field_backward = log_rates(cosine, field)
smooth_acceleration = np.exp(field_forward - zero_forward)
frequency_factor = (1 - s**2) ** 0.25
predicted = frequency_factor * np.exp((barrier - smooth_formula) / kT)
assert abs(smooth_acceleration / predicted - 1) < 2e-3  # anharmonic well

# Forward/backward ratio from separately located saddles.
log_direction_ratio = field_forward - field_backward
assert abs(log_direction_ratio - field * hop / kT) < 1e-6
assert abs(zero_forward - zero_backward) < 1e-8

# Harmonic attempt frequency against the full zero-field rate.
omega = 2 * np.pi / (hop * const.nano) * np.sqrt(barrier * EV / (2 * mass))
attempt = omega / (2 * np.pi)
harmonic_rate = attempt * np.exp(-barrier / kT)
assert abs(np.exp(zero_forward) / harmonic_rate - 1) < 0.01

# Ion tunnelling at an energy kT below the top of the zero-field barrier.
turn = hop / (2 * np.pi) * np.arccos(-1 + 2 * kT / barrier)
action = quad(lambda x: np.sqrt(max(0.0, 2 * mass * EV
              * (cosine(x) - barrier + kT))), turn, hop - turn)[0]
tunnel_exponent = 2 * action * const.nano / const.hbar
parabolic_exponent = 2 * np.pi * kT * EV / (const.hbar * omega)
assert abs(tunnel_exponent / parabolic_exponent - 1) < 0.02
assert tunnel_exponent > 10

# Lorentz cavity: sum the axial field of the polarization charge on a sphere.
# This is the field at a cubic site, not the mean field along the hop.  The two
# accelerations below are hypothetical: they take a uniform field of that size.
cavity_share = quad(lambda t: 0.5 * np.cos(t)**2 * np.sin(t), 0, np.pi)[0]
local_factor = 1 + cavity_share * (permittivity - 1)
assert abs(local_factor - (permittivity + 2) / 3) < 1e-10
local_field = local_factor * field
local_rule = np.exp(local_field * hop / (2 * kT))
local_smooth = np.exp(log_rates(cosine, local_field)[0] - zero_forward)

# Sensitivities at the example's own numbers
angled = np.exp(lowering * np.cos(np.radians(30)) / kT)
short_hop = np.exp(0.9 * exponent)
long_hop = np.exp(1.1 * exponent)
hot_rule = np.exp(lowering / (K_B * hot_temperature))
hot_zero = log_rates(cosine, 0.0, hot_temperature)[0]
hot_field = log_rates(cosine, field, hot_temperature)[0]
assert hot_rule < acceleration and hot_field > field_forward
field_MV_cm = field / const.nano * const.centi / const.mega


def show(label, value, unit="", style=".4g"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("hop length", hop, "nm")
show("mean field along hop", field, "V/nm")
show("mean field converted", field_MV_cm, "MV/cm")
show("temperature", temperature, "K")
show("thermal energy kT", kT, "eV", ".6f")
show("energy drop between wells", field * hop, "eV")
show("half-distance barrier lowering", lowering, "eV")
show("lowering converted", lowering / HARTREE, "hartree", ".6f")
show("exponent", exponent, "", ".4f")
show("RULE: forward acceleration", acceleration, "", ".0f")
show("forward/backward ratio", np.exp(log_direction_ratio), "", ".4e")
show("rough zero-field barrier", barrier, "eV")
show("rigid barrier in field", barrier - lowering, "eV")
show("cosine tilt parameter s", s, "", ".5f")
show("cosine barrier in field", smooth_barrier, "eV", ".5f")
show("cosine barrier lowering", barrier - smooth_barrier, "eV", ".5f")
show("well-frequency factor", frequency_factor, "", ".5f")
show("cosine forward acceleration", smooth_acceleration, "", ".0f")
show("cosine/rule acceleration", smooth_acceleration / acceleration)
show("stiff barrier used in limit test", 50.0, "eV")
show("log acceleration, stiff barrier", stiff_log_gain, "", ".4f")
show("skewed path well-saddle distance", skew_distance, "nm")
show("ion mass", mass_number, "u")
show("attempt frequency", attempt, "1/s", ".3e")
show("zero-field forward rate", np.exp(zero_forward), "1/s", ".3e")
show("cosine forward rate in field", np.exp(field_forward), "1/s", ".3e")
show("zero-field mean forward wait", np.exp(-zero_forward), "s", ".3e")
show("mean forward wait in field", np.exp(-field_forward), "s", ".3e")
show("rough relative permittivity", permittivity)
show("Lorentz local-field factor", local_factor)
show("Lorentz field at the well site", local_field, "V/nm")
show("rule if site field filled the whole hop", local_rule, "", ".3e")
show("cosine if site field filled the whole hop", local_smooth, "", ".3e")
show("rule, hop 30 degrees off field", angled, "", ".0f")
show("rule, hop 10 percent shorter", short_hop, "", ".0f")
show("rule, hop 10 percent longer", long_hop, "", ".0f")
show("higher temperature of use", hot_temperature, "K")
show("rule at higher temperature", hot_rule, "", ".0f")
show("heating gain, zero-field rate", np.exp(hot_zero - zero_forward))
show("heating gain, rate in field", np.exp(hot_field - field_forward))
show("ion tunnelling exponent", tunnel_exponent)
show("rough breakdown field", breakdown_MV_cm, "MV/cm")
show("field/breakdown field", field_MV_cm / breakdown_MV_cm)
print("done: every assertion held")
```

Output:

```
hop length: 0.5 nm
mean field along hop: 1 V/nm
mean field converted: 10 MV/cm
temperature: 300 K
thermal energy kT: 0.025852 eV
energy drop between wells: 0.5 eV
half-distance barrier lowering: 0.25 eV
lowering converted: 0.009187 hartree
exponent: 9.6704
RULE: forward acceleration: 15842
forward/backward ratio: 2.5097e+08
rough zero-field barrier: 1 eV
rigid barrier in field: 0.75 eV
cosine tilt parameter s: 0.15915
cosine barrier in field: 0.76269 eV
cosine barrier lowering: 0.23731 eV
well-frequency factor: 0.99361
cosine forward acceleration: 9630
cosine/rule acceleration: 0.6079
stiff barrier used in limit test: 50 eV
log acceleration, stiff barrier: 9.6606
skewed path well-saddle distance: 0.2223 nm
ion mass: 63.5 u
attempt frequency: 1.743e+12 1/s
zero-field forward rate: 2.749e-05 1/s
cosine forward rate in field: 2.648e-01 1/s
zero-field mean forward wait: 3.637e+04 s
mean forward wait in field: 3.777e+00 s
rough relative permittivity: 3.9
Lorentz local-field factor: 1.967
Lorentz field at the well site: 1.967 V/nm
rule if site field filled the whole hop: 1.818e+08
cosine if site field filled the whole hop: 2.617e+07
rule, hop 30 degrees off field: 4337
rule, hop 10 percent shorter: 6023
rule, hop 10 percent longer: 41667
higher temperature of use: 358 K
rule at higher temperature: 3307
heating gain, zero-field rate: 526.1
heating gain, rate in field: 118.9
ion tunnelling exponent: 22.6
rough breakdown field: 10 MV/cm
field/breakdown field: 1
done: every assertion held
```
